# Stabilisation when n amide lone pairs share one metal acceptor orbital

## First derivation: the orbitals of the coupled system

### The physical situation

In a monomeric aluminium tris(amide), three nitrogen atoms surround the metal in a plane. If each amide group lies flat in that plane, its nitrogen carries a filled p orbital perpendicular to it. The metal has one valence orbital of the same orientation, the empty 3p orbital. Three lone pairs therefore face a single vacancy. If one or two amides are replaced by substituents that have no π lone pair, such as hydride, the same vacancy is left to two lone pairs or to one.

Each lone pair can lower its energy by spreading into the vacancy. The question is how the total lowering depends on the number $n$ of lone pairs, and how much of it falls to each ligand. One might guess a total proportional to $\sqrt n$, and hence a share proportional to $1/\sqrt n$. That guess is correct when the empty orbital has the same energy as the lone pairs. When it lies higher, the total grows faster than $\sqrt n$, though still more slowly than $n$. The share per ligand falls in both cases, provided that the orbital energies and couplings do not themselves change with $n$. These statements are for orthogonal orbitals and lone pairs that are not coupled to one another; overlap or direct coupling can make the total grow more slowly than $\sqrt n$ when the gap is small.

### The model

Let $|N_i\rangle$, with $i=1,\dots,n$, be the lone-pair orbitals and $|A\rangle$ the acceptor. They are taken as real, normalised and mutually orthogonal. The lone pairs are degenerate, and their energy is the zero of the energy scale. The acceptor lies at $\Delta\ge 0$. Each lone pair is coupled to the acceptor by the matrix element $-\beta$, with $\beta>0$; the minus sign means that the in-phase combination is the bonding one. Lone pairs are not coupled directly to one another. The one-electron Hamiltonian is

$$H=\Delta\,|A\rangle\langle A|-\beta\sum_{i=1}^{n}\big(|N_i\rangle\langle A|+|A\rangle\langle N_i|\big).$$

There are $2n$ electrons, two from each lone pair. With the coupling switched off they all sit at energy zero, so the total energy is zero. With the coupling on, the total is some negative number $E_n$. The stabilisation is defined as the positive quantity

$$D_n=0-E_n=-E_n .$$

It is an electronic π energy within this model. It is not the energy needed to break a metal–nitrogen bond, which also contains the σ bond, the relaxation of the fragments and the repulsion between ligands.

### One combination meets the acceptor

Let the Hamiltonian act on the acceptor:

$$H|A\rangle=\Delta|A\rangle-\beta\sum_i|N_i\rangle .$$

The sum of $n$ orthonormal orbitals has squared length $n$. The normalised in-phase combination is therefore

$$|L\rangle=\frac{1}{\sqrt n}\sum_{i=1}^n|N_i\rangle,\qquad \sum_i|N_i\rangle=\sqrt n\,|L\rangle ,$$

and the first equation becomes $H|A\rangle=\Delta|A\rangle-\sqrt n\,\beta|L\rangle$.

Now take any combination $|v\rangle=\sum_i v_i|N_i\rangle$ of lone pairs. Since the lone pairs have zero energy and couple to $A$ alone,

$$H|v\rangle=-\beta\Big(\sum_i v_i\Big)|A\rangle .$$

If $|v\rangle$ is orthogonal to $|L\rangle$, then $\sum_i v_i=0$ and $H|v\rangle=0$. There are $n-1$ independent combinations of this kind. They remain at energy zero and have no metal character. For $|L\rangle$ itself, $\sum_i v_i=n/\sqrt n=\sqrt n$, so $H|L\rangle=-\sqrt n\,\beta|A\rangle$.

The problem has been reduced to two orbitals, $L$ and $A$, with the matrix

$$\begin{pmatrix}0&-\sqrt n\,\beta\\-\sqrt n\,\beta&\Delta\end{pmatrix}.$$

The coupling has grown by $\sqrt n$ because $n$ amplitudes, each of size $1/\sqrt n$, add in phase at the metal. This is where the root enters. It is a statement about the coupling, and it becomes a statement about the energy only under a further condition.

If the couplings are unequal, $\beta_i$ instead of $\beta$, the same argument holds with $|L\rangle$ proportional to $\sum_i\beta_i|N_i\rangle$. The squared coupling $n\beta^2$ is then replaced by $\sum_i\beta_i^2$.

### Energies and filling

An eigenvalue $E$ of the two-orbital matrix makes the determinant vanish:

$$(0-E)(\Delta-E)-n\beta^2=0\quad\Rightarrow\quad E^2-\Delta E-n\beta^2=0 .$$

The two roots are

$$E_\pm=\frac{\Delta}{2}\pm R,\qquad R=\sqrt{\frac{\Delta^2}{4}+n\beta^2}.$$

Since $R>\Delta/2$, the lower root is negative and the upper one lies above $\Delta$. In order of energy there are thus one bonding orbital at $E_-$, then $n-1$ orbitals at zero, then one antibonding orbital at $E_+$. The $2n$ electrons fill the lowest $n$ orbitals, which are all except the antibonding one. The orbitals at zero contribute nothing to the energy, so $E_n=2E_-$. Writing $s_n=-E_-$ for the lowering of the bonding orbital,

$$\boxed{D_n=2s_n=2\left(\sqrt{\frac{\Delta^2}{4}+n\beta^2}-\frac{\Delta}{2}\right)}$$

A useful relation follows from $s_n=R-\Delta/2$ and $s_n+\Delta=R+\Delta/2$. Their product is a difference of squares:

$$s_n(s_n+\Delta)=R^2-\frac{\Delta^2}{4}=n\beta^2 .$$

### The share per ligand and the root law

Dividing this relation by $n(s_n+\Delta)$ gives $s_n/n=\beta^2/(s_n+\Delta)$, so that

$$\frac{D_n}{n}=\frac{2\beta^2}{R+\Delta/2}.$$

The numerator does not depend on $n$, while $R$ increases with $n$. The share per ligand therefore falls for every $\Delta\ge0$.

To compare the total with the root law, divide $D_n=2n\beta^2/(R+\Delta/2)$ by $\sqrt n$, and then divide numerator and denominator by $\sqrt n$:

$$\frac{D_n}{\sqrt n}=\frac{2\beta^2}{\sqrt{\Delta^2/(4n)+\beta^2}+\Delta/(2\sqrt n)} .$$

For $\Delta>0$ both terms in the denominator that contain $\Delta$ shrink as $n$ grows, so the ratio rises and the total grows faster than $\sqrt n$. For $\Delta=0$ the ratio is the constant $2\beta$, and

$$D_n=2\beta\sqrt n,\qquad \frac{D_n}{n}=\frac{2\beta}{\sqrt n}\qquad(\Delta=0).$$

The opposite limit is $n\beta^2\ll\Delta^2/4$. Expanding the root as $\sqrt{\Delta^2/4+x}\approx\Delta/2+x/\Delta-x^2/\Delta^3$ with $x=n\beta^2$ gives

$$D_n\approx\frac{2n\beta^2}{\Delta}-\frac{2n^2\beta^4}{\Delta^3}.$$

To leading order each ligand contributes the same amount, $2\beta^2/\Delta$, whatever the others do. The fall per ligand appears in the second term. The expansion converges up to $n\beta^2=\Delta^2/4$, that is, up to the count

$$n^*=\frac{\Delta^2}{4\beta^2}.$$

The leading terms of the two limits, $2n\beta^2/\Delta$ and $2\beta\sqrt n$, become equal only at $n=\Delta^2/\beta^2=4n^*$.

The growth between the limits is described by a local exponent. Treat $n$ as continuous. From $R^2=\Delta^2/4+n\beta^2$ follows $2R\,dR/dn=\beta^2$, and since $D_n=2R-\Delta$, $dD_n/dn=\beta^2/R$. Then, with $n\beta^2=s_n(R+\Delta/2)$,

$$\frac{d\ln D_n}{d\ln n}=\frac{n}{2s_n}\,\frac{\beta^2}{R}=\frac{R+\Delta/2}{2R}=\frac12+\frac{\Delta}{4R}.$$

Because $R>\Delta/2$, the exponent lies between $1/2$ and $1$. It equals $1/2$ for a degenerate acceptor and approaches $1$ for a distant one.

How close must the acceptor be for the root law to serve? Set $\Delta/2=\beta\sqrt n\sinh\theta$. Then $R=\beta\sqrt n\cosh\theta$, because $1+\sinh^2\theta=\cosh^2\theta$, and

$$D_n=2\beta\sqrt n\,(\cosh\theta-\sinh\theta)=2\beta\sqrt n\,e^{-\theta}.$$

The total is 10 % below the root law when $e^{-\theta}=0.9$, which means $\Delta=2\beta\sqrt n\,\sinh(-\ln0.9)$. The root law is thus good to 10 % of its own value when $\Delta$ is at most about $0.106$ times $2\beta\sqrt n$.

### Charge and bond order

The bonding orbital is $c|L\rangle+a|A\rangle$ with $c^2+a^2=1$. The first row of the eigenvalue equation reads $-\sqrt n\,\beta a=-s_nc$, so $a/c=s_n/(\sqrt n\,\beta)$. The other filled orbitals have no metal part, and the electron population of the acceptor is

$$q_n=2a^2=\frac{2s_n^2}{s_n^2+n\beta^2}=\frac{2s_n}{2s_n+\Delta}=\frac{s_n}{R}=1-\frac{\Delta}{2R}.$$

The third expression uses $n\beta^2=s_n(s_n+\Delta)$, and the fourth uses $2s_n+\Delta=2R$. The population rises with $n$ when $\Delta>0$ and stays at one electron when $\Delta=0$.

The π bond order between the metal and one nitrogen is twice the product of their amplitudes in the bonding orbital. The amplitude on each nitrogen is $c/\sqrt n$, so $p_n=2ac/\sqrt n$. Inserting $a=c\,s_n/(\sqrt n\,\beta)$ and $c^2=1-a^2=1-s_n/(2R)=(s_n+\Delta)/(2R)$,

$$p_n=\frac{2s_n}{n\beta}\,\frac{s_n+\Delta}{2R}=\frac{n\beta^2}{n\beta R}=\frac{\beta}{R}.$$

For $\Delta>0$ more charge reaches the metal as ligands are added, yet each π bond becomes weaker. The energy can be assembled from these two quantities. Each of the $n$ bonds contributes $2\beta p_n$, and lifting $q_n$ electrons to the acceptor level costs $\Delta q_n$:

$$D_n=2n\beta p_n-\Delta q_n .$$

Substitution confirms it: $2n\beta^2/R-\Delta s_n/R=s_n\,[2(s_n+\Delta)-\Delta]/R=s_n(2R)/R=2s_n$.

### Numbers for one, two and three amides

Take $\Delta=4$ eV and $\beta=1$ eV. These are round values chosen for illustration, not fitted to an aluminium amide, and they are held fixed while $n$ changes. Here $n^*=16/4=4$, and the two limiting laws cross only at $n=16$, so three ligands lie on the distant-acceptor side.

For one ligand, $R=\sqrt{4+1}=2.236$ eV and $D_1=2(2.236-2)=0.472$ eV. For two, $R=\sqrt6=2.449$ eV and $D_2=0.899$ eV. For three, $R=\sqrt7=2.646$ eV and $D_3=1.292$ eV. In molar units the totals are 45.6, 86.7 and 124.6 kJ/mol.

| $n$ | $D_n/n$ (eV) | exponent | $q_n$ | $p_n$ |
|---|---|---|---|---|
| 1 | 0.472 | 0.947 | 0.106 | 0.447 |
| 2 | 0.449 | 0.908 | 0.184 | 0.408 |
| 3 | 0.431 | 0.878 | 0.244 | 0.378 |

The total for three ligands is 2.74 times that for one. The root law would give 1.73 and independent ligands would give 3. The share per ligand falls by 8.8 % of its one-ligand value, a modest dilution for these fixed parameters.

The ligand added last brings less than the average. The second adds $0.899-0.472=0.427$ eV and the third adds $1.292-0.899=0.393$ eV. This is a consequence of the falling share: the inequality $D_n-D_{n-1}<D_n/n$ can be rearranged to $D_n/n<D_{n-1}/(n-1)$.

With the same $\beta$ and a degenerate acceptor the totals would be 2.00, 2.83 and 3.46 eV, and the shares 2.00, 1.41 and 1.15 eV. For three ligands the root law is good to 10 % if the gap is below $2\sqrt3\times0.1056=0.37$ eV. The gap in the example is about eleven times larger.

## Second derivation: the one orbital left empty

### What is carried over

The system has $n$ filled lone pairs $N_i$ at energy zero and one acceptor $A$ at $\Delta\ge0$, joined by matrix elements $-\beta$. The stabilisation $D_n$ is minus the total energy of the $2n$ electrons. The first derivation found

$$D_n=2s_n=2\left(R-\frac{\Delta}{2}\right),\qquad R=\sqrt{\frac{\Delta^2}{4}+n\beta^2},\qquad s_n(s_n+\Delta)=n\beta^2,$$

with acceptor population $q_n=1-\Delta/(2R)$. In the example, $\Delta=4$ eV and $\beta=1$ eV give $D_1=0.472$ eV and $D_3=1.292$ eV. The following route reaches the same $D_n$ from the one orbital left empty, without solving for the filled ones, and it shows what causes the share per ligand to fall.

### The energy as a function of the vacancy

There are $n+1$ orbitals and $n$ electron pairs. Whatever orthonormal orbitals are filled, one is left empty. Call it

$$|h\rangle=\sum_{i=1}^n x_i|N_i\rangle+y|A\rangle,\qquad \sum_i x_i^2+y^2=1 .$$

The sum of $\langle\phi|H|\phi\rangle$ over any complete orthonormal set is the trace of $H$, here $\Delta$. The filled orbitals supply this trace minus the part that belongs to $h$. With two electrons in each, the energy is

$$E=2\big(\Delta-\langle h|H|h\rangle\big).$$

The lowest energy is found by making the vacancy as high in energy as possible. Put $X=\sum_i x_i$. The expectation value is $\langle h|H|h\rangle=\Delta y^2-2\beta yX$, where the factor 2 comes from the two Hermitian-conjugate coupling terms. Hence

$$E=2\Delta(1-y^2)+4\beta yX .$$

The vacancy removes the fraction $y^2$ of the acceptor from the filled space, so the acceptor holds $q=2(1-y^2)$ electrons. It follows that

$$\sum_i x_i^2=\frac q2,\qquad |y|=\sqrt{\frac{2-q}{2}},\qquad E=\Delta q+4\beta yX .$$

For a given $q$, the energy is lowest when $y$ and $X$ have opposite signs and $|X|$ is as large as possible. The Cauchy–Schwarz inequality, applied to the vectors $(x_1,\dots,x_n)$ and $(1,\dots,1)$, limits it:

$$|X|\le\sqrt n\,\sqrt{\sum_i x_i^2}=\sqrt{\frac{nq}{2}} .$$

Equality requires all $x_i$ to be equal. The $\sqrt n$ thus appears as the largest possible sum of $n$ amplitudes of fixed total weight. Inserting $|y|$ and $|X|$, and using $4\sqrt{q/2}\sqrt{(2-q)/2}=2\sqrt{q(2-q)}$, we obtain

$$D_n=\max_{0\le q\le2}\Big[2\beta\sqrt n\,\sqrt{q(2-q)}-\Delta q\Big].$$

The first term is the gain from bonding and the second is the price of placing charge on the metal.

### The maximum

Set $q=1-\cos\varphi$ with $0\le\varphi\le\pi$. Then $q(2-q)=(1-\cos\varphi)(1+\cos\varphi)=\sin^2\varphi$, and the bracket becomes

$$2\beta\sqrt n\,\sin\varphi+\Delta\cos\varphi-\Delta .$$

The first two terms are the scalar product of the vector $(2\beta\sqrt n,\Delta)$ with the unit vector $(\sin\varphi,\cos\varphi)$. It is largest when the two are parallel, and it then equals the length of the first vector:

$$D_n=\sqrt{4n\beta^2+\Delta^2}-\Delta=2\left(\sqrt{\frac{\Delta^2}{4}+n\beta^2}-\frac\Delta2\right).$$

This is the earlier result. At the maximum $\cos\varphi=\Delta/\sqrt{4n\beta^2+\Delta^2}=\Delta/(2R)$, which reproduces $q_n$.

### Why the share falls

The factor $2-q$ is the room left in the acceptor; at the optimum it is equally the population left in the in-phase combination $L$, since every electron on $A$ comes from $L$. Suppose that it were held at 2, as if the acceptor never filled and $L$ never drained. The bracket would be $2\beta\sqrt{2nq}-\Delta q$. Its derivative vanishes when $\beta\sqrt{2n/q}=\Delta$, so $q=2n\beta^2/\Delta^2$, and the maximum would be

$$\frac{4n\beta^2}{\Delta}-\frac{2n\beta^2}{\Delta}=\frac{2n\beta^2}{\Delta}.$$

That is strictly proportional to $n$. Within this model, then, the fall per ligand for $\Delta>0$ is due to the saturation of the single donor–acceptor pair: the shared acceptor fills and the combination $L$ drains by the same amount. In the example, a donor–acceptor pair that did not saturate, with the factor $2-q$ held at 2, would give $2\times1/4=0.50$ eV per ligand for every $n$, against the actual 0.472 eV for one ligand and 0.431 eV for three.

The role of sharing can be seen in another way. Give three lone pairs three acceptors, all at $\Delta$, with couplings $-\beta Q_{ik}$ between $N_i$ and $A_k$, where $Q$ is an orthogonal matrix. The combinations $|L_k\rangle=\sum_iQ_{ik}|N_i\rangle$ are orthonormal, and $L_k$ couples to $A_k$ alone, with strength $-\beta$. Three separate one-ligand problems result, and the total is $3D_1=1.416$ eV. The sum of all squared couplings is $3\beta^2$, the same as for three lone pairs on one acceptor, where the total is 1.292 eV. The difference comes from concentrating that coupling on a single vacancy.

### The trends when the acceptor level responds to charge

Charge arriving on the metal repels further charge and raises the acceptor level. In a mean-field description the level becomes $\Delta+uq$, with $u\ge0$. The cost of placing $q$ electrons there is the integral of the level from zero to $q$:

$$g(q)=\Delta q+\tfrac12uq^2 .$$

The argument leading to the maximum principle made no use of the form of this cost. With $f(q)=2\beta\sqrt{q(2-q)}$, the stabilisation is the maximum of $\sqrt n\,f(q)-g(q)$. Both trends can be proved from this expression without finding the maximum.

For the share, take $m>n$, let $q_m$ be the best population for $m$ ligands, and put $\lambda=n/m<1$. Try the population $\lambda q_m$ for $n$ ligands. Since $2-\lambda q_m>2-q_m$, we have $f(\lambda q_m)>\sqrt\lambda f(q_m)$. Since $\lambda^2<\lambda$, we have $g(\lambda q_m)\le\lambda g(q_m)$. A trial value cannot exceed the maximum, so

$$D_n\ge\sqrt n\,f(\lambda q_m)-g(\lambda q_m)>\sqrt{n\lambda}\,f(q_m)-\lambda g(q_m)=\lambda D_m .$$

The last step uses $\sqrt{n\lambda}=n/\sqrt m=\lambda\sqrt m$. Dividing by $n=\lambda m$ gives $D_n/n>D_m/m$.

For the total, try the best population $q_n$ of $n$ ligands for $m$ ligands. Let $r=\sqrt{m/n}>1$. Then

$$D_m\ge r\sqrt n\,f(q_n)-g(q_n)=rD_n+(r-1)g(q_n)\ge rD_n .$$

The total therefore grows at least as fast as $\sqrt n$, and strictly faster if the charge costs anything. In this mean-field description the root law is the limit of a free transfer, $\Delta=u=0$.

### What each derivation assumes

Both derivations take one acceptor, orthonormal orbitals, no direct coupling between lone pairs, and values of $\Delta$ and $\beta$ that do not depend on $n$. They differ in what else they need and in what they deliver.

The first needs a fixed one-electron Hamiltonian. In return it gives every orbital and its energy, including the $n-1$ lone-pair combinations that stay at zero. It can also be repeated with overlap or ligand–ligand coupling included, since these change only the entries of a small secular equation.

The second needs the number of electron pairs to be one less than the number of orbitals, and it assumes a state in which every filled orbital holds two electrons. For a fixed one-electron Hamiltonian this is no restriction, because the ground state found above has that form. With a charge-dependent level it is the mean-field approximation, and correlation between the electrons is left out. The method gives the total energy and the acceptor population, but it does not resolve the filled orbitals one by one. Its advantage is that the two trends survive a rising acceptor level, for which the closed formula no longer holds.

### Where the common assumptions matter

**Acceptor energy.** The gap need not stay fixed as amides are added. The acceptor level depends on the σ charge left on the metal and on the electrons of the surrounding ligands, and the model does not say in which direction it moves. Let the gap be $\Delta_n$ and ask when the share stays constant, $s_n=ns_1$. The relation $s_n(s_n+\Delta_n)=n\beta^2$ gives $ns_1+\Delta_n=\beta^2/s_1=s_1+\Delta$, hence

$$\Delta_n=\Delta-(n-1)s_1 .$$

A lowering of $s_1=0.236$ eV per added ligand, 6 % of the gap, cancels the fall. A larger one reverses it. The fall per ligand is therefore a statement about sharing at fixed $\Delta$, not a prediction for every series of compounds.

**Overlap.** Let each lone pair overlap the acceptor by $S$. The secular equation for the level $-s$ becomes $s(\Delta+s)=n(\beta-sS)^2$. For $S=0.1$ and $n=3$ it reads $0.97s^2+4.6s-3=0$, so $s=0.581$ eV and $D_3=1.162$ eV, 10 % below the value without overlap. The share now falls from 0.452 to 0.387 eV between one and three ligands. The value of $S$ is illustrative, and a larger overlap at the same $\beta$ reduces the stabilisation further. Overlap also removes the root law at $\Delta=0$: there $s=\sqrt n\,\beta/(1+\sqrt n\,S)$, and for $S=0.1$ the ratio $D_3/D_1$ is 0.94 times $\sqrt3$.

**Coupling between lone pairs.** A matrix element $-t$ between each pair moves the in-phase combination to $-(n-1)t$ and the others to $+t$. The filled lone pairs alone still have total energy zero, but the gap seen by $L$ grows to $\Delta+(n-1)t$. With $t=0.1$ eV and $n=3$ the gap is 4.2 eV and $D_3=2(\sqrt{4.41+3}-2.1)=1.244$ eV.

**Rising level.** With $u=2$ eV per electron, numerical maximisation over $q$ gives $D_3=1.240$ eV, and shares of 0.462, 0.435 and 0.413 eV for one, two and three ligands.

**Twist.** If an amide turns by $\varphi$ about its metal–nitrogen axis, the component of its p orbital parallel to the acceptor is $\cos\varphi$, and the coupling becomes $\beta\cos\varphi$. A twist of 45° halves $\beta^2$. For three ligands $D_3=2(\sqrt{4+1.5}-2)=0.690$ eV, 47 % below the coplanar value. This is the largest of the reductions considered here.

Heat also causes twisting. With the other two amides held flat, turning one costs

$$2\Big(R-\sqrt{R^2-\beta^2\sin^2\varphi}\Big)\approx\frac{\beta^2}{R}\varphi^2 ,$$

with $\beta^2/R=0.378$ eV/rad² for $n=3$. At 350 K, a rough vaporiser temperature, $kT=0.030$ eV. A classical Boltzmann average of the full expression, taken numerically between −90° and 90°, gives a root-mean-square twist of 12° and a mean loss of 0.016 eV. If all three amides twist, the mean loss is about 0.047 eV, or 4 % of $D_3$. Within the model, thermal motion about a flat structure is thus a small correction at this temperature; a permanent twist is not. The estimate takes the π energy as the whole cost of turning. In a real molecule, repulsion between the ligands and other orbital interactions also act, and they can make the twist softer and the thermal angle larger. For a rigid turn of one NH$_2$ group in planar Al(NH$_2$)$_3$, Hartree–Fock and MP2 in the 6-31G* basis give about 0.16 and 0.13 eV/rad², less than half the model value. For the same reason, the 0.60 eV lost when all three amides are twisted by 45° is a loss of π energy, not the whole energy needed to twist the molecule.

### The real precursor

The flat monomer is an idealisation. Tris(dimethylamido)aluminium, used as a vapour source of aluminium, tends to form dimers in which amide nitrogens bridge two metals. A bridging nitrogen donates a σ pair into the acceptor that the model reserves for π bonding, so the numbers above do not describe the dimer. Very bulky amides such as bis(trimethylsilyl)amide keep the metal three-coordinate, but their crowding twists the ligands well out of the plane. The 45° case is then nearer in geometry. With the same gap and coupling it gives about 0.69 eV in total and 0.23 eV per ligand, instead of 1.29 and 0.43 eV. The total is sensitive to the angle: 0.80 eV at 40°, 0.58 eV at 50° and 0.47 eV at 55°. Silyl groups also draw on the nitrogen lone pair, which can weaken its donation to the metal further.

This affects how a comparison between compounds should be read. At a fixed twist of 45°, going from one to three ligands lowers the share from 0.243 to 0.230 eV, or 5 %. Going from one flat amide to three twisted ones lowers it from 0.472 to 0.230 eV, about half. In the model most of that second fall is due to lost alignment; sharing accounts for 5 % or 17 % of it, depending on whether the twist or the added ligands are counted first. This division rests on $\Delta$ and $\beta$ being independent of $n$, and it need not hold for real amides. The model puts the cost of turning one amide by 90° at 0.47 eV for one ligand and 0.39 eV for three. For a rigid turn of one NH$_2$ group, Hartree–Fock in double-zeta bases gives about 0.49 eV in H$_2$AlNH$_2$ and 0.17–0.19 eV in Al(NH$_2$)$_3$ (MP2 about 0.56–0.57 and 0.15 eV). Those costs contain more than π energy, but they fall far more steeply with the number of amides than the model does. The gap and coupling are illustrative values, so these figures indicate relative sizes within the model and are not predictions for a particular compound.

The numerical values are calculated from the stated model, except the Hartree–Fock and MP2 twisting energies and stiffnesses, which come from separate ab initio calculations.
